\section{The decision and the setting}

Suppose a calculation has a formula that turns a potential $v$ directly into an approximate density $n[v]$, with no orbitals to solve for. To obtain an energy one may insert the actual potential once and accept the result, or one may search over trial potentials $u$ for a stationary or lowest energy. The search is justified for every admissible potential only if the response of $n[v]$ to a change of potential is symmetric, and it is a minimization only if a further sign condition holds. If symmetry fails, the search can spoil a good energy.

Consider $N$ noninteracting electrons of equal spin in one dimension, between hard walls at $x=0$ and $x=L$. Atomic units are used in the algebra. Integrals over $x$ run from $0$ to $L$. The Hamiltonian is $\hat T+\hat V$, where $\hat V$ is the sum of $v(x)$ over the electrons. The empty box, $v=0$, has the energy
\begin{equation}
E_0=\sum_{j=1}^{N}\frac{j^2\pi^2}{2L^2}.
\label{E0}
\end{equation}

Potentials are continuous functions in an open set $\mathcal D$ which contains $\lambda v$ for $0\le\lambda\le1$ whenever it contains $v$. On $\mathcal D$ the density $n[v](x)$ is continuously differentiable in $v$. Its response is
\begin{equation}
\chi_v(x,x')=\frac{\delta n[v](x)}{\delta v(x')},\qquad
\langle f|\chi_v|g\rangle=\iint f(x)\,\chi_v(x,x')\,g(x')\,dx\,dx'.
\end{equation}
Thus $\langle f|\chi_v|g\rangle=\frac{d}{ds}\int f\,n[v+sg]\,dx$ at $s=0$: the right-hand function is the perturbation, the left-hand one the probe. Symmetry means $\langle f|\chi_v|g\rangle=\langle g|\chi_v|f\rangle$ for all $f,g$.

Two further properties are assumed: $\int n[v]\,dx=N$, and $n[v+c]=n[v]$ for a constant $c$. Differentiating them gives $\langle 1|\chi_v|g\rangle=0$ and $\langle f|\chi_v|1\rangle=0$.

\section{The energy from the density}

\paragraph{Theorem 1.} For the exact ground-state density, the total energy $E[v]$ and the kinetic energy $T[v]$ are
\begin{align}
E[v]&=E_0+\int_0^1 d\lambda\int n[\lambda v](x)\,v(x)\,dx,
\label{Ecc}\\
T[v]&=E_0+\int\bigl(\bar n(x)-n[v](x)\bigr)v(x)\,dx,\qquad
\bar n=\int_0^1 n[\lambda v]\,d\lambda .
\label{Tcc}
\end{align}

\paragraph{Proof.} Let $\Psi_\lambda$ be the normalized ground state of $\hat H_\lambda=\hat T+\lambda\hat V$, with energy $E_\lambda$. In one dimension two solutions of the same energy that vanish at $x=0$ are proportional, so the levels are simple and $\Psi_\lambda$ can be chosen differentiable in $\lambda$. Then
\begin{equation}
\frac{dE_\lambda}{d\lambda}
=\langle\Psi_\lambda|\hat V|\Psi_\lambda\rangle
+E_\lambda\frac{d}{d\lambda}\langle\Psi_\lambda|\Psi_\lambda\rangle
=\int n[\lambda v]\,v\,dx .
\end{equation}
The second term arises because $\hat H_\lambda\Psi_\lambda=E_\lambda\Psi_\lambda$ on either side, and it vanishes because the norm is constant. Integration from $0$ to $1$ gives \eqref{Ecc}. Subtracting the potential energy $\int n[v]v\,dx$ gives \eqref{Tcc}. $\square$

For an approximate $n[v]$, equations \eqref{Ecc} and \eqref{Tcc} become definitions of $E[v]$ and $T[v]$. No kinetic-energy functional has to be supplied. The walls matter: in unbounded space the electrons would not be bound at $\lambda=0$. One would then start from a solvable binding potential $v_0$ and integrate along $v_0+\lambda(v-v_0)$.

\section{The symmetry condition}

For a fixed physical potential $v$ and a trial potential $u$, define
\begin{equation}
G_v[u]=T[u]+\int n[u]\,v\,dx
=E[u]+\int n[u]\,(v-u)\,dx .
\label{G}
\end{equation}
At $u=v$ it equals $E[v]$. With the exact density, $G_v[u]$ is the expectation value of $\hat T+\hat V$ in the ground state of $u$, so the Rayleigh-Ritz principle gives $G_v[u]\ge E[v]$. An approximation need not inherit this.

\paragraph{Lemma 1.} The slope of $G_v$ at $u=v$ in the direction $g$ is
\begin{equation}
A_v[g]=\int_0^1\lambda\,\bigl(\langle v|\chi_{\lambda v}|g\rangle-\langle g|\chi_{\lambda v}|v\rangle\bigr)\,d\lambda .
\label{defect}
\end{equation}

\paragraph{Proof.} Replace $v$ by $v+sg$ in \eqref{Ecc} and differentiate at $s=0$. The explicit factor $v$ gives $g$; the argument $\lambda v$ changes by $\lambda sg$, which brings a factor $\lambda$:
\begin{equation}
\frac{d}{ds}E[v+sg]\Big|_{0}
=\int_0^1\Bigl\{\int n[\lambda v]\,g\,dx+\lambda\langle v|\chi_{\lambda v}|g\rangle\Bigr\}d\lambda .
\label{dE}
\end{equation}
The density at full coupling can be written as an integral over the same path, since $\lambda n[\lambda v]$ vanishes at $\lambda=0$:
\begin{equation}
\int n[v]\,g\,dx=\int_0^1\frac{d}{d\lambda}\Bigl(\lambda\int n[\lambda v]\,g\,dx\Bigr)d\lambda
=\int_0^1\Bigl\{\int n[\lambda v]\,g\,dx+\lambda\langle g|\chi_{\lambda v}|v\rangle\Bigr\}d\lambda .
\label{ng}
\end{equation}
Now put $u=v+sg$ in \eqref{G}, where $v-u=-sg$:
\begin{equation}
G_v[v+sg]=E[v+sg]-s\int n[v+sg]\,g\,dx .
\label{Gs}
\end{equation}
Its derivative at $s=0$ is \eqref{dE} minus \eqref{ng}. The terms with $n[\lambda v]$ cancel and \eqref{defect} remains. $\square$

\paragraph{Theorem 2.} $G_v[u]$ is stationary at $u=v$ for every $v\in\mathcal D$ if and only if $\chi_v$ is symmetric for every $v\in\mathcal D$.

\paragraph{Proof.} If $\chi$ is symmetric, the integrand of \eqref{defect} vanishes. Conversely, let $A_v[g]=0$ for all $v$ and $g$. Then \eqref{dE} equals \eqref{ng}, so the density is the derivative of the energy:
\begin{equation}
\frac{d}{ds}E[v+sg]\Big|_0=\int n[v]\,g\,dx .
\label{grad}
\end{equation}
Apply this at $v+tf$ and differentiate in $t$:
\begin{equation}
\frac{\partial^2}{\partial t\,\partial s}E[v+sg+tf]\Big|_{0}=\langle g|\chi_v|f\rangle .
\end{equation}
The mixed derivatives are continuous, because $n$ is continuously differentiable, so their order may be exchanged. The exchange gives $\langle g|\chi_v|f\rangle=\langle f|\chi_v|g\rangle$. $\square$

\paragraph{Remark 1: the path.} When \eqref{grad} holds, the work $\int n[v_\tau]\,\dot v_\tau\,dx\,d\tau$ along any smooth path in $\mathcal D$ from $0$ to $v$ is $E[v]-E_0$. Without symmetry, the straight path in \eqref{Ecc} is a choice, and another path can give another energy.

\paragraph{Remark 2: blind directions.} For $g=v$ the two terms of \eqref{defect} are identical, and for constant $g$ both vanish. Scaling or shifting the potential therefore shows zero slope even when $\chi$ is not symmetric. A check of consistency must change the shape of the potential.

\paragraph{Remark 3: a repair.} Let $n$ be twice continuously differentiable, and define $\tilde n[v]=\delta E/\delta v$ from the energy \eqref{Ecc}. Its response is a second derivative, hence symmetric. Its coupling-constant energy is
\begin{equation}
E_0+\int_0^1\!d\lambda\int\tilde n[\lambda v]\,v\,dx
=E_0+\int_0^1\frac{dE[\lambda v]}{d\lambda}\,d\lambda=E[v],
\end{equation}
because $E[0]=E_0$. The energy is kept and the density is changed, by the amount $\int(\tilde n-n)g\,dx=A_v[g]$.

\section{Minimum or maximum}

\paragraph{Theorem 3.} Let $\chi$ be symmetric and let the segment from $v$ to $v+sg$ lie in $\mathcal D$. Then
\begin{equation}
G_v[v+sg]-E[v]=-\int_0^s s'\,\langle g|\chi_{v+s'g}|g\rangle\,ds' .
\label{second}
\end{equation}

\paragraph{Proof.} Write $e(s)=E[v+sg]$. By \eqref{grad}, $e'(s)=\int n[v+sg]\,g\,dx$, and so $e''(s)=\langle g|\chi_{v+sg}|g\rangle$. Equation \eqref{Gs} becomes $G=e-se'$, whose derivative is $e'-e'-se''=-se''$. Integration from $0$ to $s$ gives \eqref{second}. $\square$

If $\langle g|\chi|g\rangle\le0$ along the segment, which means that $E$ is concave there, $G_v$ does not fall below $E[v]$. If it is nonnegative, $G_v$ does not rise above $E[v]$. Symmetry alone secures a stationary point, not a minimum. For small $s$ the change is $-\tfrac12s^2\langle g|\chi_v|g\rangle$, so a slightly wrong trial potential causes a second-order error. Without symmetry the error is in general of first order, $sA_v[g]$.

\section{Three semiclassical densities}

Define WKB levels $\varepsilon_j$ and local wave numbers $k_j$ by
\begin{equation}
k_j(x)=\sqrt{2(\varepsilon_j-v(x))},\qquad \int k_j\,dx=j\pi,\qquad \tau_j=\int\frac{dx}{k_j},
\label{wkb}
\end{equation}
with $\varepsilon_j>\max v$, so that there are no turning points. The condition is tightest for $j=1$, where it reads $\int\sqrt{2(\max v-v)}\,dx<\pi$. Replacing $v$ by $\lambda v$ multiplies the left side by $\sqrt\lambda\le1$, so these potentials form a set $\mathcal D$ of the required kind.

Let $v\to v+sg$, with primes denoting derivatives in $s$. From \eqref{wkb}, $k_j'=(\varepsilon_j'-g)/k_j$, and $\int k_j'\,dx=0$ gives
\begin{equation}
\varepsilon_j'=\frac1{\tau_j}\int\frac{g}{k_j}\,dx .
\label{eps1}
\end{equation}

\paragraph{Proposition 1 (Thomas-Fermi).} The density $n=k_N/\pi$ has a symmetric response with $\langle g|\chi|g\rangle\le0$.

\paragraph{Proof.} The density integrates to $N$ by \eqref{wkb}. Its change is $(\varepsilon_N'-g)/(\pi k_N)$. Multiplying by $f$, integrating and using \eqref{eps1} gives
\begin{equation}
\langle f|\chi|g\rangle=\frac1\pi\Bigl[\frac1{\tau_N}\int\frac{f}{k_N}dx\int\frac{g}{k_N}dx-\int\frac{fg}{k_N}dx\Bigr],
\end{equation}
which is symmetric. For $f=g$ the Cauchy-Schwarz inequality $(\int g/k_N)^2\le\tau_N\int g^2/k_N$ fixes the sign. $\square$

\paragraph{Proposition 2 (smooth WKB sum).} The density $n=\sum_{j\le N}1/(\tau_jk_j)$ has a symmetric response with $\langle g|\chi|g\rangle\ge0$, and its coupling-constant energy is $\sum_{j\le N}\varepsilon_j$.

\paragraph{Proof.} By \eqref{eps1}, $\int n\,g\,dx=\sum_j\varepsilon_j'$. The density is thus the derivative of the level sum, and $\chi$ is its symmetric second derivative. The integrand in \eqref{Ecc} is $\frac{d}{d\lambda}\sum_j\varepsilon_j[\lambda v]$. At $\lambda=0$, \eqref{wkb} gives $k_j=j\pi/L$ and the sum is $E_0$, which proves the energy. Differentiating $\int(\varepsilon_j'-g)/k_j\,dx=0$ once more gives
\begin{equation}
\varepsilon_j''\,\tau_j-\int\frac{(\varepsilon_j'-g)^2}{k_j^3}\,dx=0 ,
\end{equation}
hence $\varepsilon_j''\ge0$. $\square$

This approximation is variationally consistent, but its stationary point is a maximum.

\paragraph{Proposition 3 (oscillating WKB sum).} Keep the standing wave in each orbital:
\begin{equation}
n=\sum_{j=1}^{N}\frac{\sin^2\theta_j/k_j}{\int\sin^2\theta_j/k_j\,dx},\qquad \theta_j(x)=\int_0^xk_j(y)\,dy .
\end{equation}
This density is exact at $v=0$, but its response there is not symmetric for $N=2$. With $f=\cos\varphi$, $g=\cos2\varphi$, $\varphi=2\pi x/L$ and $\varepsilon_1^{(0)}=\pi^2/(2L^2)$,
\begin{equation}
\langle f|\chi_0|g\rangle=-\frac{3}{16\,\varepsilon_1^{(0)}},\qquad \langle g|\chi_0|f\rangle=0 .
\label{asym}
\end{equation}

\paragraph{Proof.} At $v=0$, $k_j=\kappa_j=j\pi/L$ and $\theta_j=j\varphi/2$. Let the perturbation $h$ be $f$ or $g$. Its mean is zero, so $\varepsilon_j'=0$, $k_j'=-h/\kappa_j$, $(1/k_j)'=h/\kappa_j^3$ and $\theta_j'=-\kappa_j^{-1}\int_0^xh\,dy$. The numerator $\sin^2\theta_j/k_j$ changes by $b_j/\kappa_j^3$, with
\begin{equation}
b_j=\tfrac12(1-\cos j\varphi)\,h+\kappa_j^2\,\theta_j'\sin j\varphi .
\end{equation}
The unperturbed denominator is $L/(2\kappa_j)$ and the unperturbed orbital density is $(1-\cos j\varphi)/L$. With an overline for the average over the box, the quotient rule gives
\begin{equation}
n_j'=\frac{2}{L\kappa_j^2}\bigl[b_j-(1-\cos j\varphi)\,\overline{b_j}\bigr].
\label{nj}
\end{equation}

For $h=g$, $\kappa_j^2\theta_j'=-\frac j4\sin2\varphi$, so
\begin{align}
b_1&=\tfrac12(1-\cos\varphi)\cos2\varphi-\tfrac14\sin\varphi\sin2\varphi,\\
b_2&=\tfrac12\cos2\varphi-\tfrac12\cos^22\varphi-\tfrac12\sin^22\varphi=\tfrac12\cos2\varphi-\tfrac12 .
\end{align}
Here $\overline{b_1}=0$. Since $\overline{\cos^2\varphi\cos2\varphi}=\overline{\cos\varphi\sin\varphi\sin2\varphi}=\frac14$, the projection on $f$ is $\overline{b_1\cos\varphi}=-\frac18-\frac1{16}=-\frac3{16}$. For $j=2$ the bracket in \eqref{nj} contains a constant and $\cos2\varphi$, with zero projection on $\cos\varphi$. Integrating over $x$ multiplies the average by $L$, and $2/\kappa_1^2=1/\varepsilon_1^{(0)}$. This is the first result.

For $h=f$, $\kappa_j^2\theta_j'=-\frac j2\sin\varphi$, so
\begin{align}
b_1&=\tfrac12\cos\varphi-\tfrac12\cos^2\varphi-\tfrac12\sin^2\varphi=\tfrac12\cos\varphi-\tfrac12,\\
b_2&=\tfrac12(1-\cos2\varphi)\cos\varphi-\sin2\varphi\sin\varphi .
\end{align}
For $j=1$ the bracket contains a constant and $\cos\varphi$; for $j=2$ it contains $\cos\varphi$ and $\cos3\varphi$. Neither projects on $\cos2\varphi$, which is the second result. $\square$

\section{Two electrons in a box}

Take $N=2$, $L=5$ \AA{} and $v=-D\sin^2(\pi x/L)$ with $D=1.5$ eV. These are model parameters. The empty-box levels are $1.504$ and $6.016$ eV, so $E_0=7.5206$ eV. The exact reference comes from diagonalization in a sine basis.

\paragraph{Direct energies.} At $\lambda=0$ the averages of $\sin^2(\pi x/L)$ in the two orbitals are $\frac34$ and $\frac12$, so the exact integrand of \eqref{Ecc} is $-1.5\times1.25=-1.875$ eV. At $\lambda=\frac12$ and $1$ it is $-1.8942$ and $-1.9129$ eV. Simpson's rule gives
\begin{equation}
\frac{-1.8750-4(1.8942)-1.9129}{6}=-1.8941\ \text{eV},
\end{equation}
hence $E=7.5206-1.8941=5.6265$ eV ($0.20677$ hartree). Subtracting the potential energy gives $T=5.6265+1.9129=7.5394$ eV ($0.27707$ hartree), in agreement with the kinetic energy computed from the orbitals.

The oscillating WKB density gives $5.635$ eV, an error of $+0.009$ eV relative to the exact energy. The errors of Thomas-Fermi and the smooth sum are $+0.371$ and $+0.454$ eV. An error of this size is already present in the integrand at $\lambda=0$: both densities are then uniform and give $-1.5$ eV, which is $0.375$ eV too high. At $\lambda=1$ the integrand error has fallen slightly to $0.366$ eV for Thomas-Fermi and risen to $0.534$ eV for the smooth sum. They lack the standing-wave structure that keeps electrons away from the walls, where this well is shallow. The Thomas-Fermi result also relies on the exact $E_0$ in \eqref{Ecc}.

The kinetic energies need a different yardstick. If the integrand is nearly linear, $w_0+w_1\lambda$, then $T-E_0\simeq(w_0+\frac12w_1)-(w_0+w_1)=-\frac12w_1$, and the error in $w_0$ cancels. The exact $T-E_0$ is only $0.019$ eV. The errors of Thomas-Fermi, $+0.005$ eV, and of the oscillating sum, $-0.004$ eV, are about a fifth to a quarter of that. The smooth sum gives $T=7.459$ eV, below $E_0$, although $E_0$ is the lowest kinetic energy two such electrons can have in this box. Its positive $w_1$ reflects the convexity in Proposition 2.

\paragraph{Response.} Let $f$ and $g$ now have amplitude $1$ eV. At $v=0$, \eqref{asym} gives $-3/(16\times1.504)=-0.125$ eV against zero. At the actual $v$ the oscillating density has $\langle f|\chi|g\rangle=-0.140$ eV and $\langle g|\chi|f\rangle=0.059$ eV; the exact value of both is $0.041$ eV. Yet its density is the best of the three: the integral of $|n-n_{\rm exact}|$ is $0.025$ electrons, against $0.80$ for Thomas-Fermi and $1.06$ for the smooth sum. An accurate density does not guarantee an accurate response.

The slope can be estimated from \eqref{defect}. Since $v=-\frac D2+\frac D2\cos\varphi$ and the constant drops out, using the $v=0$ response for all $\lambda$ gives
\begin{equation}
A_v[g]\simeq\tfrac12\times0.75\times(-0.125)=-0.047\ \text{eV}.
\end{equation}
The full value is $-0.065$ eV. It is larger in size because the asymmetry grows from $-0.125$ eV at $v=0$ to $-0.140-0.059=-0.199$ eV at $v$. Along $g=v$ the computed slope is zero, as Remark 2 requires.

\paragraph{The search.} The changes $G_v[v+sg]-G_v[v]$, in eV, are:
\begin{center}
\begin{tabular}{lrrrr}
$s$ & $-0.4$ & $-0.2$ & $0.2$ & $0.4$\\
exact & $0.0052$ & $0.0013$ & $0.0013$ & $0.0052$\\
Thomas-Fermi & $0.0067$ & $0.0017$ & $0.0017$ & $0.0067$\\
smooth WKB & $-0.0185$ & $-0.0047$ & $-0.0050$ & $-0.0213$\\
oscillating WKB & $0.0144$ & $0.0102$ & $-0.0156$ & $-0.0365$
\end{tabular}
\end{center}
The first two rows show a minimum at $s=0$ and the third a maximum. For the exact density $\langle g|\chi|g\rangle=-0.065$ eV, and $\frac12(0.2)^2(0.065)=0.0013$ eV reproduces the entry at $s=0.2$.

The last row passes through $s=0$ with a finite slope. A minimizer would move towards positive $s$, and at $s=0.4$ it would report $5.635-0.036=5.599$ eV. That is $0.028$ eV below the exact energy, an error three times that of the direct evaluation and of opposite sign. The path matters on a similar scale: going from $0$ to $0.4g$ and then to $v$ changes the oscillating-WKB energy by $-0.021$ eV, while the other three densities show no change.

In this model, then, the oscillating density should be used by direct evaluation at the given potential along the straight path. Thomas-Fermi permits a minimization, but its total energy and density are far less accurate here. The smooth sum has a stationary point that a minimizer would leave. The accompanying numerical check tests the slope formula \eqref{defect} for all four densities against finite differences of $G_v$.

\section*{What the check program prints}
Only the program's output is given here, without the listing.
\begin{verbatim}
electrons 2, box length 5.000 angstrom, well depth 1.500 eV
empty-box levels: 1.50412, 6.01648 eV; E0 = 7.52060 eV
exact levels in v: 0.36779, 5.25869 eV
WKB levels in v: 0.80183, 5.27818 eV; sum 6.08001 eV
exact energy 5.62649 eV = 0.206770 hartree
exact kinetic energy from orbitals 7.53936 eV = 0.277066 hartree
exact kinetic energy from coupling formula 7.53936 eV
integrand int n[lam v] v dx in eV at lam = 0, 0.5, 1:
  exact: -1.87500, -1.89421, -1.91287
  Thomas-Fermi: -1.50000, -1.52338, -1.54677
  smooth WKB: -1.50000, -1.44110, -1.37910
  oscillating WKB: -1.87500, -1.88416, -1.90041
coupling-constant E, its error, T, error of T (eV):
  exact: 5.62649, 0.00000, 7.53936, 0.00000
  Thomas-Fermi: 5.99722, 0.37074, 7.54399, 0.00463
  smooth WKB: 6.08001, 0.45353, 7.45912, -0.08024
  oscillating WKB: 5.63526, 0.00878, 7.53567, -0.00368
density at box centre (1/angstrom); int |n - n_exact| dx (electrons):
  exact: 0.42440; 0.00000
  Thomas-Fermi: 0.42457; 0.79668
  smooth WKB: 0.34438; 1.06398
  oscillating WKB: 0.41715; 0.02526
oscillating WKB at v=0: <f|chi|g> = -0.12466 eV (by hand -0.12466), <g|chi|f> = 0.00000 eV
response at v: <f|chi|g>, <g|chi|f>, <g|chi|g> (eV, 1 eV probes):
  exact: 0.04072, 0.04072, -0.06503
  Thomas-Fermi: -0.00260, -0.00260, -0.08327
  smooth WKB: 0.07668, 0.07668, 0.23887
  oscillating WKB: -0.14005, 0.05922, 0.14498
slope of G along g, slope along v (eV per unit s); detour minus straight path (eV):
  exact: 0.00000, 0.00000; 0.00000
  Thomas-Fermi: 0.00000, 0.00000; 0.00000
  smooth WKB: 0.00000, 0.00000; 0.00000
  oscillating WKB: -0.06482, 0.00000; -0.02124
G_v[v + s g] - G_v[v] in eV at s = -0.4, -0.2, 0.0, 0.2, 0.4
  exact: 0.00519, 0.00130, 0.00000, 0.00130, 0.00521
  Thomas-Fermi: 0.00666, 0.00167, 0.00000, 0.00167, 0.00666
  smooth WKB: -0.01849, -0.00467, 0.00000, -0.00498, -0.02129
  oscillating WKB: 0.01440, 0.01017, 0.00000, -0.01563, -0.03648
all assertions hold
\end{verbatim}
